# Lindhard function on discrete meshes: sharp sums, smearing and linear tetrahedra: test program

```python
"""Static Lindhard function of a free electron gas on discrete k meshes.

Result under test: with a = e(k-q/2), b = e(k+q/2), e(k) = C k^2/2, C = hbar^2/m,
  chi(q) = 2 int d^3k/(2 pi)^3 [f(a)-f(b)]/(a-b) = -N0 F(q/2kF),
where N0 = kF/(pi^2 C) is the density of states for both spins.
Sharp point sums vanish for very small q. Smeared sums and linear tetrahedra
keep the Fermi-surface term. Energy averages of chi give the thermal bias of
smeared sums and the offset-averaged interpolation error of tetrahedra. Smeared
sums also have an oscillatory mesh error, given at q->0 by a Poisson sum.
Symbols: mu chemical potential, h mesh spacing, s Fermi-Dirac width,
offset = mesh displacement in units of h. Energies in eV, lengths in angstrom.
"""
from itertools import permutations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / sc.m_e / sc.e * 1e20
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
kF = 1.0
h = 0.12
mu = C * kF**2 / 2
N0 = kF / (np.pi**2 * C)
density = kF**3 / (3 * np.pi**2)
direction = np.array([3.0, 2.0, 1.0]) / np.sqrt(14.0)
base = np.array([0.31, 0.17, 0.43])
offsets = [(base + j * np.array([1, 2, 3]) / 7) % 1 for j in range(7)]
rng = np.random.default_rng(12)


def lindhard_shape(x):
    gap = np.maximum(np.abs(1 - x), 1e-300)
    return 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / gap)


def exact_ratio(q, level):
    """-chi/N0 at zero temperature for chemical potential(s) level."""
    k_level = np.sqrt(2 * np.maximum(level, 1e-12) / C)
    return k_level / kF * lindhard_shape(q / (2 * k_level))


def integer_grid(half_widths, spacing):
    axes = []
    for width in half_widths:
        n = int(np.ceil(width / spacing)) + 1
        axes.append(np.arange(-n, n + 1))
    return np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1).reshape(-1, 3)


def energy(k):
    return C / 2 * np.sum(k**2, axis=-1)


def point_weight(spacing):
    return 2 * spacing**3 / (2 * np.pi)**3 / N0


def sharp_sum(qvec, spacing, offset):
    """Return -chi/N0 and the number of active points for step occupations."""
    k = spacing * (integer_grid(kF + np.abs(qvec) / 2, spacing) + offset)
    a, b = energy(k - qvec / 2), energy(k + qvec / 2)
    active = (a < mu) != (b < mu)
    total = np.sum(1 / np.abs(a[active] - b[active]))
    return point_weight(spacing) * total, int(active.sum())


def smeared_sum(qvec, spacing, offset, s, drop_degenerate=False):
    half = np.sqrt(2 * (mu + 35 * s) / C) + np.abs(qvec) / 2
    k = spacing * (integer_grid(half, spacing) + offset)
    a, b = energy(k - qvec / 2), energy(k + qvec / 2)
    near = np.abs(a - b) < 1e-3 * s
    middle = expit((mu - (a + b) / 2) / s)
    derivative = middle * (1 - middle) / s
    if drop_degenerate:
        derivative = np.zeros_like(derivative)
    difference = expit((mu - a) / s) - expit((mu - b) / s)
    quotient = -difference / np.where(near, 1.0, a - b)
    return point_weight(spacing) * np.sum(np.where(near, derivative, quotient))


def tetra_count_dos(corner_energies, level):
    """Summed filled fractions and their energy derivative."""
    e = np.sort(corner_energies, axis=1)
    count = float(np.sum(e[:, 3] <= level))
    e1, e2, e3, e4 = e[(e[:, 0] < level) & (level <= e[:, 1])].T
    x, d = level - e1, (e2 - e1) * (e3 - e1) * (e4 - e1)
    count += np.sum(x**3 / d)
    dos = np.sum(3 * x**2 / d)
    e1, e2, e3, e4 = e[(e[:, 1] < level) & (level <= e[:, 2])].T
    x, e21, d = level - e2, e2 - e1, (e3 - e1) * (e4 - e1)
    c = (e3 - e1 + e4 - e2) / ((e3 - e2) * (e4 - e2))
    count += np.sum((e21**2 + 3 * e21 * x + 3 * x**2 - c * x**3) / d)
    dos += np.sum((3 * e21 + 6 * x - 3 * c * x**2) / d)
    e1, e2, e3, e4 = e[(e[:, 2] < level) & (level < e[:, 3])].T
    x, d = e4 - level, (e4 - e1) * (e4 - e2) * (e4 - e3)
    count += np.sum(1 - x**3 / d)
    dos += np.sum(3 * x**2 / d)
    return count, dos


paths = []
for order in permutations(range(3)):
    corner = np.zeros(3)
    path = [corner.copy()]
    for axis in order:
        corner[axis] += 1
        path.append(corner.copy())
    paths.append(path)
paths = np.array(paths)
nodes, weights = np.polynomial.legendre.leggauss(10)
lambdas = np.concatenate([(nodes + 1) / 4, (nodes + 3) / 4])
lambda_weights = np.concatenate([weights, weights]) / 4


def tetra_corners(qvec, spacing, offset):
    cells = integer_grid(kF + np.abs(qvec) / 2, spacing)
    k = cells[:, None, None, :] + paths[None] + offset
    return spacing * k.reshape(-1, 4, 3)


def tetra_sum(qvec, spacing, offset, level):
    k = tetra_corners(qvec, spacing, offset)
    a, b = energy(k - qvec / 2), energy(k + qvec / 2)
    keep = (np.minimum(a, b).min(axis=1) < level)
    keep &= (np.maximum(a, b).max(axis=1) > level)
    a, b = a[keep], b[keep]
    total = sum(w * tetra_count_dos((1 - t) * a + t * b, level)[1]
                for t, w in zip(lambdas, lambda_weights))
    return point_weight(spacing) / 6 * total


def tetra_mean(q, spacing, level):
    return np.mean([tetra_sum(q * direction, spacing, u, level) for u in offsets])


def thermal_average(q, s):
    p = (np.arange(20000) + 0.5) / 20000
    return np.mean(exact_ratio(q, mu + s * np.log(p / (1 - p))))


def interpolation_average(q, spacing):
    t = (np.arange(20) + 0.5) / 20
    g = t * (1 - t)
    rise = g[:, None, None] + g[None, :, None] + g[None, None, :]
    return np.mean(exact_ratio(q, mu - C * spacing**2 / 2 * rise.ravel()))


def poisson_ratio(spacing, offset, s, linearized):
    """Mesh density of states over N0 from the sum over reciprocal-mesh vectors."""
    axis = np.arange(-8, 9)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    squares, group = np.unique(np.sum(n**2, axis=1), return_inverse=True)
    phases = np.bincount(group.ravel(), weights=np.cos(2 * np.pi * n @ offset))
    R = 2 * np.pi * np.sqrt(squares[1:]) / spacing
    if linearized:
        X = np.pi * s * R / (C * kF)
        return 1 + np.sum(phases[1:] * np.sin(kF * R) / (kF * R) * X / np.sinh(X))
    eps = np.linspace(-min(35 * s, mu), 35 * s, 4001)
    f = expit(-eps / s)
    w = f * (1 - f) / s * (eps[1] - eps[0])
    k_eps = np.sqrt(2 * np.maximum(mu + eps, 0) / C)
    waves = np.sin(np.outer(R, k_eps)) @ w / (kF * R)
    return np.sum(w * k_eps) / kF + np.sum(phases[1:] * waves)


print(f"hbar^2/m = {C:.5f} eV A^2; kF = {kF:.2f} 1/A; h = {h:.2f} 1/A")
print(f"chemical potential mu = {mu:.4f} eV; density = {density:.5f} 1/A^3")
print(f"density of states N0 = {N0:.6f} 1/(eV A^3)")
q_tf = np.sqrt(4 * np.pi * COULOMB * N0)
print(f"Thomas-Fermi wave number = {q_tf:.4f} 1/A")

# The average over interpolated spheres must reproduce the logarithmic form.
for x in (0.4, 1.0, 1.3):
    lower = np.sqrt(max(0.0, 1 - 1 / x**2))
    value = quad(lambda u: np.sqrt(max(0.0, 1 - x**2 * (1 - u**2))), lower, 1)[0]
    assert abs(value - lindhard_shape(x)) < 1e-7

# Tetrahedron formulas against random sampling and a numerical derivative.
sample_corners = np.array([[0.3, 1.1, 1.7, 2.9]])
sample = rng.dirichlet(np.ones(4), 400000) @ sample_corners[0]
for level in (0.8, 1.4, 2.2):
    count, dos = tetra_count_dos(sample_corners, level)
    assert abs(np.mean(sample < level) - count) < 0.004
    upper = tetra_count_dos(sample_corners, level + 1e-5)[0]
    below = tetra_count_dos(sample_corners, level - 1e-5)[0]
    assert abs((upper - below) / 2e-5 - dos) < 1e-6

# Sharp sums: scatter over mesh offsets, active points, and exact loss.
print("sharp sums over 300 random offsets (ratios are -chi/N0):")
median_errors = []
for fraction in (1.0, 0.1, 0.01, 0.001):
    q = fraction * h
    runs = np.array([sharp_sum(q * direction, h, rng.random(3)) for _ in range(300)])
    expected = (2 * np.pi * kF**2 * q - np.pi * q**3 / 6) / h**3
    median_errors.append(np.median(np.abs(runs[:, 0] - exact_ratio(q, mu))))
    zero_share = np.mean(runs[:, 1] == 0)
    print(f" q/h={fraction:g}: active points {runs[:, 1].mean():.3f}, "
          f"volume rule {expected:.3f}")
    print(f"   median |error| {median_errors[-1]:.3f}, share zero {zero_share:.3f}")
    if fraction == 1.0:
        assert abs(runs[:, 1].mean() / expected - 1) < 0.03
        assert abs(runs[:, 0].mean() - exact_ratio(q, mu)) < 0.04
        print(f"   mean ratio {runs[:, 0].mean():.4f}, "
              f"exact {exact_ratio(q, mu):.4f}")
assert median_errors[0] < median_errors[1] < median_errors[2]
assert zero_share > 0.5

points = h * (integer_grid(np.full(3, kF), h) + base)
nearest = np.min(np.abs(np.linalg.norm(points, axis=1) - kF))
q_lost = 1.9 * nearest
print(f"nearest mesh point to Fermi sphere: {nearest:.3e} 1/A")
print(f"vanishing-q test value: {q_lost:.3e} 1/A = {q_lost / h:.3e} h")
assert sharp_sum(q_lost * direction, h, base)[0] == 0
assert abs(smeared_sum(q_lost * direction, h, base, 0.2) - 1) < 0.03
assert abs(tetra_sum(q_lost * direction, h, base, mu) - 1) < 0.01

# Discarding equal-energy pairs removes a whole plane of a commensurate mesh.
q_mesh = np.array([6 * h, 0.0, 0.0])
kept = smeared_sum(q_mesh, h, np.zeros(3), 0.3)
dropped = smeared_sum(q_mesh, h, np.zeros(3), 0.3, drop_degenerate=True)
assert abs((kept - dropped) / (h / (2 * kF)) - 1) < 0.03
print(f"q=6h along x, s=0.3 eV: all pairs {kept:.5f}, equal pairs dropped {dropped:.5f}")
print(f" loss {kept - dropped:.5f}; rule h/(2kF) = {h / (2 * kF):.5f}")

# Smearing: mesh error and energy-average bias.
print("smearing at q->0, offset (1/2,1/2,1/2), ratios to N0:")
centred = np.full(3, 0.5)
for spacing, s in ((0.12, 0.1), (0.12, 0.2), (0.12, 0.3), (0.06, 0.1)):
    mesh_value = smeared_sum(np.zeros(3), spacing, centred, s)
    full = poisson_ratio(spacing, centred, s, False)
    linear = poisson_ratio(spacing, centred, s, True)
    bias = -np.pi**2 / 24 * (s / mu)**2
    assert abs(mesh_value - full) < 2e-4
    assert abs(thermal_average(1e-4, s) - 1 - bias) < 0.05 * abs(bias) + 2e-5
    if (spacing, s) == (0.12, 0.1):
        assert abs(linear - mesh_value) < 0.1 * abs(mesh_value - 1)
    print(f" h={spacing:.2f} 1/A, s={s:.1f} eV: mesh {mesh_value:.5f}, "
          f"Poisson {full:.5f}")
    print(f"   linearized Poisson {linear:.5f}, thermal bias {bias:.6f}")

for q in (0.8 * kF, 2 * kF):
    fine = smeared_sum(q * direction, 0.06, base, 0.2)
    average = thermal_average(q, 0.2)
    assert abs(fine - average) < 5e-4
    print(f"q={q:.1f} 1/A, h=0.06 1/A, s=0.2 eV: mesh {fine:.5f}, "
          f"energy average {average:.5f}")

# Tetrahedra: averaged interpolation error, order, and consistent Fermi level.
print("comparison at h=0.12 1/A; smearing s=0.2 eV; ratios -chi/N0:")
tetra_results = {}
for q, tolerance in ((q_lost, 3e-4), (0.8 * kF, 3e-4), (2 * kF, 4e-3)):
    tetra_results[q] = tetra_mean(q, h, mu)
    predicted = interpolation_average(q, h)
    # At 2kF the interpolated spheres vanish around lambda = 1/2, where the
    # lambda quadrature is less accurate.
    assert abs(tetra_results[q] - predicted) < tolerance
    print(f" q={q:.3e} 1/A: exact {exact_ratio(q, mu):.5f}, "
          f"sharp {sharp_sum(q * direction, h, base)[0]:.5f}")
    print(f"   smeared {smeared_sum(q * direction, h, base, 0.2):.5f}, "
          f"one tetra mesh {tetra_sum(q * direction, h, base, mu):.5f}")
    print(f"   tetra offset mean {tetra_results[q]:.5f}, predicted {predicted:.5f}")

q = 0.8 * kF
fine_error = tetra_results[q] - exact_ratio(q, mu)
coarse_error = tetra_mean(q, 2 * h, mu) - exact_ratio(q, mu)
assert 3.7 < coarse_error / fine_error < 4.4
print(f"tetra error at q=0.8 1/A: h=0.24: {coarse_error:.6f}, h=0.12: {fine_error:.6f}")
print(f" error ratio on halving h: {coarse_error / fine_error:.3f}")

corner_energies = energy(tetra_corners(np.zeros(3), h, base))


def density_error(level):
    filled = tetra_count_dos(corner_energies, level)[0]
    return 2 * h**3 / (6 * (2 * np.pi)**3) * filled - density


mu_tetra = brentq(density_error, mu, mu + C * h**2, xtol=1e-10)
rise_rule = C * h**2 / 4
assert abs((mu_tetra - mu) / rise_rule - 1) < 0.05
corrected = tetra_mean(q, h, mu_tetra)
corrected_error = corrected - exact_ratio(q, mu)
assert abs(corrected_error) < 3e-4 < abs(fine_error)
print(f"tetra Fermi-level rise {mu_tetra - mu:.6f} eV; mean-rise rule {rise_rule:.6f} eV")
print(f"ratio with consistent level {corrected:.6f}; error {corrected_error:.2e}")
print("done: every assertion held")
```

Output:

```
hbar^2/m = 7.61996 eV A^2; kF = 1.00 1/A; h = 0.12 1/A
chemical potential mu = 3.8100 eV; density = 0.03377 1/A^3
density of states N0 = 0.013297 1/(eV A^3)
Thomas-Fermi wave number = 1.5512 1/A
sharp sums over 300 random offsets (ratios are -chi/N0):
 q/h=1: active points 435.307, volume rule 435.809
   median |error| 0.052, share zero 0.000
   mean ratio 0.9963, exact 0.9988
 q/h=0.1: active points 43.607, volume rule 43.633
   median |error| 0.141, share zero 0.000
 q/h=0.01: active points 4.350, volume rule 4.363
   median |error| 0.383, share zero 0.013
 q/h=0.001: active points 0.430, volume rule 0.436
   median |error| 1.000, share zero 0.647
nearest mesh point to Fermi sphere: 2.488e-04 1/A
vanishing-q test value: 4.726e-04 1/A = 3.939e-03 h
q=6h along x, s=0.3 eV: all pairs 0.95263, equal pairs dropped 0.89274
 loss 0.05989; rule h/(2kF) = 0.06000
smearing at q->0, offset (1/2,1/2,1/2), ratios to N0:
 h=0.12 1/A, s=0.1 eV: mesh 0.91141, Poisson 0.91141
   linearized Poisson 0.91143, thermal bias -0.000283
 h=0.12 1/A, s=0.2 eV: mesh 0.98381, Poisson 0.98381
   linearized Poisson 0.98406, thermal bias -0.001133
 h=0.12 1/A, s=0.3 eV: mesh 0.99546, Poisson 0.99546
   linearized Poisson 0.99770, thermal bias -0.002550
 h=0.06 1/A, s=0.1 eV: mesh 1.00463, Poisson 1.00463
   linearized Poisson 1.00495, thermal bias -0.000283
q=0.8 1/A, h=0.06 1/A, s=0.2 eV: mesh 0.94347, energy average 0.94346
q=2.0 1/A, h=0.06 1/A, s=0.2 eV: mesh 0.50057, energy average 0.50057
comparison at h=0.12 1/A; smearing s=0.2 eV; ratios -chi/N0:
 q=4.726e-04 1/A: exact 1.00000, sharp 0.00000
   smeared 0.99640, one tetra mesh 0.99668
   tetra offset mean 0.99640, predicted 0.99639
 q=8.000e-01 1/A: exact 0.94483, sharp 0.92405
   smeared 0.94280, one tetra mesh 0.94122
   tetra offset mean 0.94100, predicted 0.94101
 q=2.000e+00 1/A: exact 0.50000, sharp 0.50012
   smeared 0.50058, one tetra mesh 0.48691
   tetra offset mean 0.48659, predicted 0.48688
tetra error at q=0.8 1/A: h=0.24: -0.015412, h=0.12: -0.003828
 error ratio on halving h: 4.026
tetra Fermi-level rise 0.027495 eV; mean-rise rule 0.027432 eV
ratio with consistent level 0.944833; error 1.65e-06
done: every assertion held
```
